# Interface Thermal Resistance Can Lower Reset Power Without Nonmelting Switching

## One hot plane, two ways out

Let all the Joule heat of a memory cell be released in one thin plane of area $A$. The heat leaves by two identical paths, one up and one down, each ending in an electrode at the ambient temperature $T_0$. Each path has areal thermal resistance $R_1$, meaning that a heat flux $J$ through it needs a temperature difference $JR_1$.

At steady power $P$, symmetry sends half the heat each way, so $J=P/(2A)$ and the plane sits at

$$T-T_0=\frac{P}{2A}R_1 .$$

The plane reaches the melting temperature $T_m$ at $P_m=2A(T_m-T_0)/R_1$. Now put one interface of areal resistance $r$ into each path and change nothing else. The resistances add in series, and

$$P_m=\frac{2A(T_m-T_0)}{R_1+r}.$$

With $r=R_1$ the melting power is halved. The plane still melts, at the same temperature as before.

This is a counter-example to the inference "the superlattice resets at lower power, therefore it switches without melting". A real stack is heated throughout its volume, however, and some of its interfaces lie where little heat flows. The next case includes both facts.

## A superlattice heated throughout

A phase-change stack of thickness $L$ lies between two electrodes, with heat flowing along its normal. The assumptions are:

- Both electrodes are sinks at $T_0$, each behind an areal boundary resistance $R_b$.
- The stack has $M$ equal layers of conductivity $k$, separated by $M-1$ interfaces of areal resistance $r$.
- The power $P$ is spread uniformly over the volume $AL$.
- The pulse is long enough for a steady temperature profile.

The reference, called bulk below, has the same $L$, $A$, $k$, $R_b$ and heating, but no interfaces.

Let $x$ be the distance from the midplane. By symmetry no heat crosses the midplane, so the flux at $x$ carries all the heat generated between $0$ and $x$:

$$J(x)=\frac{P}{AL}\,x .$$

This holds whatever the resistances are, provided they are symmetric about the midplane. The temperature drop from midplane to sink has three parts. The layers contribute

$$\int_0^{L/2}\frac{J(x)}{k}\,dx=\frac{P}{ALk}\,\frac{(L/2)^2}{2}=\frac PA\,\frac{L}{8k}.$$

The electrode boundary carries $J(L/2)=P/(2A)$ and contributes $(P/A)R_b/2$. An interface at distance $x_i$ contributes $rJ(x_i)=(P/A)\,r\,x_i/L$. Adding the parts gives

$$T_{\rm peak}-T_0=\frac PA\left[\frac{R_b}{2}+\frac{L}{8k}+rs\right],\qquad s=\frac1L\sum_{\text{one side}}x_i .$$

For even $M=2m$, one interface lies on the midplane and the others on one side are at $x_i=iL/M$, with $i=1,\dots,m-1$. Then

$$s=\frac1M\,\frac{m(m-1)}{2}=\frac{m-1}{4}=\frac{M-2}{8}.$$

For odd $M=2m+1$, the midplane is inside a layer and $x_i=(i-\tfrac12)L/M$, with $i=1,\dots,m$. Since $\sum_{i=1}^m(i-\tfrac12)=m^2/2$,

$$s=\frac{m^2}{2M}=\frac{(M-1)^2}{8M}.$$

Setting the peak equal to $T_m$ gives the power at which melting starts:

$$P_m=\frac{A(T_m-T_0)}{R_b/2+L/(8k)+rs}.$$

For $M>2$ it falls as $r$ rises. For $M=2$ the single interface lies at the peak, carries no heat, and leaves the power unchanged. What matters is therefore the heat that crosses the interfaces as well as their number. A direct solution of the discretized heat equation agreed with the bracket for eleven values of $M$ from 1 to 20, both even and odd.

### Numbers

Take $L=60$ nm, a pillar 200 nm wide, twenty layers of 3 nm, $k=0.50$ W/(m K), $R_b=20$ m² K/GW, $r=5$ m² K/GW, $T_0=300$ K and $T_m=900$ K. Then $s=18/8=2.25$. In m² K/GW the three terms are

$$\frac{R_b}{2}=10,\qquad \frac{L}{8k}=15,\qquad rs=11.25 .$$

The bulk total is 25 and the superlattice total is 36.25. The bulk melting flux is $600/25=24$ GW/m², or 24 mW/µm²; for the superlattice it is $600/36.25=16.6$ mW/µm². Multiplication by the area, 0.0314 µm², gives 0.754 mW and 0.520 mW. The ratio is

$$\frac{P_{m,\rm SL}}{P_{m,\rm bulk}}=\frac{25}{36.25}=0.69 .$$

The interfaces have lowered the melting power by 31% with $T_m$ held fixed. To halve it, $rs$ must equal the bulk total, so each interface would need $25/2.25=11.1$ m² K/GW.

### A melt of finite thickness

Reset needs an amorphous region of some thickness, and melting destroys the interfaces inside it. Suppose the molten slab has thickness $w$, so that its edge, at $x_e=w/2$, must be at $T_m$. Summing the drops outside that edge gives

$$T_m-T_0=\frac PA\left[\frac{R_b}{2}+\frac{L^2/4-x_e^2}{2kL}+\frac rL\sum_{x_i>x_e}x_i\right].$$

Nothing inside the melt appears here except the heat it generates. With uniform heating, the lost interfaces and the melt's own conductivity therefore do not alter this condition.

For $w=10$ nm, $x_e=5$ nm. The middle term is $(900-25)/60=14.6$ m² K/GW. The outer interfaces lie at 6, 9, …, 27 nm; these distances sum to 132 nm and contribute $5\times132/60=11$ m² K/GW. The powers are 0.767 mW for bulk and 0.530 mW for the superlattice, again a ratio of 0.69. If the melt conducts so well electrically that it generates no heat, and the same total power is released in the solid, the ratio becomes 0.71.

## The general statement in one dimension

The symmetry can be dropped. Let heat be generated with any density $q(z)\ge0$ per unit volume on $0\le z\le L$, with both sinks at $T_0$. The conductivity may vary with position, the two boundary resistances may differ, and interfaces may lie anywhere. All these resistances are independent of temperature. Then:

**With the heat source held fixed, adding a series thermal resistance never lowers the peak temperature. It raises the peak if heat was crossing the place where the resistance is added, and leaves it unchanged if none was.**

The temperature rise is proportional to $P$ when the shape of $q$ is fixed. The power at which melting starts therefore cannot rise, and it falls whenever the new resistance is placed where heat flows.

### Proof

Let $Q(z)=\int_0^z q\,dz'$ be the heat per unit area generated to the left of $z$, and let $j$ be the heat flux leaving through the left electrode. Conservation makes the leftward flux at $z$ equal to $j-Q(z)$. Let $d\rho$ denote an element of areal resistance: it is $dz/k$ in a layer and a finite lump at an interface or electrode boundary. At the left boundary $Q=0$, and at the right boundary $Q=P/A$.

Going inward from the left sink, the temperature rises by flux times resistance:

$$\theta(z)=T(z)-T_0=\int_{\text{left sink}}^{z}(j-Q)\,d\rho .$$

The right sink is also at $T_0$, so the integral over the whole path vanishes:

$$\int (j-Q)\,d\rho=0 .$$

Write $(u)_+$ for $u$ when $u>0$ and zero otherwise, and define

$$F(j)=\int(j-Q)_+\,d\rho,\qquad H(j)=\int(Q-j)_+\,d\rho .$$

Since $F-H=\int(j-Q)\,d\rho$, the actual flux $j_*$ is the one for which $F=H$. Because $Q$ never decreases with $z$, the integrand $j_*-Q$ is first positive and later negative. The temperature climbs through the positive part and then falls, so its peak is

$$\theta_{\rm peak}=F(j_*)=H(j_*).$$

Now let $j$ be any other number. $F$ does not decrease with $j$, and $H$ does not increase. If $j>j_*$, then $F(j)\ge F(j_*)$; if $j<j_*$, then $H(j)\ge H(j_*)$. In either case the larger of the two is at least $\theta_{\rm peak}$, and equality holds at $j_*$. Hence

$$\theta_{\rm peak}=\min_j\,\max\{F(j),H(j)\}.$$

An added resistance adds a nonnegative term to $F(j)$ and to $H(j)$ at every $j$. The larger of the two cannot fall at any $j$, so its minimum cannot fall. This proves the first part.

For the second part, add $r$ at $z_0$. If $Q(z_0)=j_*$, no heat crosses $z_0$. The added terms vanish at $j_*$, the condition $F=H$ still holds there, and the peak is unchanged.

If $Q(z_0)<j_*$, heat was flowing left across $z_0$. At $j_*$ the new $F$ exceeds the new $H$. Their difference grows with $j$, so the new solution $j'$ is smaller than $j_*$. The new peak is at least $H(j')$, calculated with the old resistances. Since $H(j_*)=\theta_{\rm peak}>0$, some resistance lies where $Q>j_*$, and there $(Q-j)_+$ grows as $j$ is reduced. Therefore $H(j')>H(j_*)$, and the peak has risen. The case $Q(z_0)>j_*$ is the mirror image.

### What the statement does not say

It concerns the peak, not every point. In the case just treated, a point to the left of the new interface has

$$\theta'(z)=\int_{\text{left sink}}^{z}(j'-Q)\,d\rho<\theta(z),$$

because $j'<j_*$. The side beyond the interface cools while the peak warms. In 400 random chains of twelve heated nodes, each given one extra resistance at a random place, the peak never fell, but some node cooled in 327 of them. If switching requires a particular cooled region to melt, more power may be needed.

## What a power ratio can and cannot establish

Let switching occur when the hottest plane reaches a threshold $T_s$, with or without melting. If $R$ is the peak temperature rise per unit heat flux, then $P=A(T_s-T_0)/R$. For equal areas,

$$\frac{P_{\rm SL}}{P_{\rm bulk}}=\frac{T_{s,\rm SL}-T_0}{T_{s,\rm bulk}-T_0}\;\frac{R_{\rm bulk}}{R_{\rm SL}} .$$

One measured ratio cannot fix two unknown ratios. In the example, 0.69 follows from melting at 900 K with $R_{\rm SL}/R_{\rm bulk}=1.45$. It follows equally from unchanged thermal resistance and a nonmelting threshold at

$$T_s=300+0.690\times600\approx714\ \text{K}.$$

Low power therefore does not prove melting either.

A comparison of reset currents is weaker still. With electrical resistance $R_e$, $P=I^2R_e$, so a larger $R_e$ lowers the current even at equal power.

Changing the chip temperature separates the two explanations under stated conditions. If $R$, the heating pattern and $T_s$ do not depend on $T_0$, then $P$ is a straight line in $T_0$ that reaches zero at $T_0=T_s$, whatever the value of $R$. Between 300 K and 400 K the power should fall to $500/600=0.83$ of its value if the cell melts at 900 K, and to $314/414=0.76$ if it switches at 714 K.

A conductivity that grows with temperature biases the extrapolation. Without boundary or interface resistance, the same heat balance gives $P=(8A/L)\int_{T_0}^{T_s}k\,dT$. Its second derivative with respect to $T_0$ is $-(8A/L)\,dk/dT$, which is negative. The curve bends downward, so a line through two measured points reaches zero above $T_s$.

To size this in the full model, let the electronic part of $k$ follow the Wiedemann–Franz law with a resistivity of 5 mΩ cm. This raises $k$ from 0.50 W/(m K) at 300 K to 0.79 W/(m K) at 900 K. The extrapolated thresholds become 929 K for the melting cell and 729 K for its rival. They are too high by 29 K and 15 K, but remain well separated. A switching mechanism set by field or charge, and not by a threshold temperature, need not follow this line at all.

## When the reduction disappears

**Short pulses.** Before cooling from the electrodes reaches the centre, the heat generated there stays there. With heat capacity $c$ per unit volume, $c\,dT/dt=P/(AL)$, so a pulse of length $t$ starts melting at

$$\frac PA=\frac{cL(T_m-T_0)}{t}.$$

The interface resistance has dropped out. With $c=1.3$ MJ/(m³ K), the slowest thermal times are 1.65 ns for bulk and 2.33 ns for the superlattice. The power ratio is 0.998 for a 0.2 ns pulse and 0.69 for a 50 ns pulse.

**Other heat paths.** Suppose a hot spot loses heat through the stack with conductance $G_s$ and around it with conductance $G_p$. Then $P_m=(T_m-T_0)(G_s+G_p)$. Interfaces reduce $G_s$ alone, so a large $G_p$ brings the power ratio back toward one. In a pillar, $G_p$ includes the way through the stack material to the side wall, so it stays small compared with $G_s$, however well the surroundings conduct, when the radius is several times the lateral length $\sqrt{k_\parallel\tau/c}$. Here $k_\parallel$ is the in-plane conductivity and $\tau$ the slowest thermal time; the length is 25 nm for bulk and 30 nm for the superlattice, and it grows with $k_\parallel$. An axisymmetric calculation with oxide of 1.4 W/(m K) around the pillar, in perfect thermal contact with the pillar and the electrodes, gives a ratio of 0.74 at 200 nm width and 0.93 at 50 nm.

**Easier flow along the layers.** If the superlattice also has three times the in-plane conductivity, with the bulk reference unchanged, the ratio becomes 1.03 at 200 nm and about 1.7 at 50 nm. In this calculation the superlattice then needs more power. The small excess at 200 nm depends on the perfect contact assumed for the oxide: a boundary resistance there, comparable to the one at the electrodes, can bring the ratio back below one. This does not contradict the theorem, which is one-dimensional and adds resistance without opening an easier path elsewhere.

## Beside a real cell

The parameters are round values in the rough regime of GeTe/Sb₂Te₃ superlattice memory: layers a few nanometres thick, conductivity of some tenths of a W/(m K), and melting near 900 K. The value of $r$ is an assumption that would have to be measured for a given film. The 200 nm width is large for a dense memory, where contacts are tens of nanometres wide. The assumption that suffers most is one-dimensional heat flow: at 50 nm the calculated reduction shrinks from 31% to 7% with perfect oxide contact (about 10% with a side-wall boundary resistance equal to $R_b$), or reverses if in-plane conduction is strong. With the resistances assumed here, a large measured drop in power in such a cell would need another contribution, such as a different heated area, a different heating pattern or a different threshold.

The other neglected effects, estimated for the 200 nm example, are smaller than the change that sideways heat flow makes at 50 nm:

- The rising conductivity described above changes the ratio from 0.690 to 0.635. The layers conduct better when hot while $r$ stays fixed, so the interfaces form a larger share of the total.
- Peltier heat at the contacts, for a Seebeck coefficient of 100 µV/K in both stacks, lowers the Joule power needed to melt the bulk stack by about 3%. It also heats one contact and cools the other, and the source must work against the resulting thermoelectric voltage, so the total electrical power rises by about 3%. The ratio is 0.696 for the Joule power and 0.695 for the total.
- Latent heat for a 10 nm melt, at 0.7 GJ/m³, is 0.8% of the energy of a 50 ns pulse. This compares energies and does not give the melting time near threshold.
- Spreading resistance in an electrode of 50 W/(m K) is about 1.6 m² K/GW for a contact at uniform temperature, against the assumed boundary value of 20.
- A simple kinetic estimate puts the phonon mean free path near 0.4 nm, below the 3 nm layer thickness. This supports the use of a layer conductivity, although a single mean free path hides the spread among phonons.

The numerical output below lists the values used. To argue for nonmelting switching from reset power, one must also know the thermal resistance of the same cell, or have a separate measure of the temperature it reaches.

## Numbers as computed

```
Stack thickness: 60 nm
Pillar diameter: 200 nm
Layers: 20, each 3.0 nm
Layer conductivity: 0.50 W/(m K)
Electrode boundary resistance: 20.0 m2 K/GW
Resistance per interface: 5.0 m2 K/GW
Ambient, melting temperature: 300, 900 K
Shape factor s: 2.250
Peak resistance, bulk: 25.00 m2 K/GW
Peak resistance, superlattice: 36.25 m2 K/GW
Series effective conductivity: 0.279 W/(m K)
Melting flux, bulk: 24.00 mW/um2
Melting flux, superlattice: 16.55 mW/um2
Melting power, bulk: 0.754 mW
Melting power, superlattice: 0.520 mW
Power ratio superlattice/bulk: 0.690
Power ratio, one midplane interface: 1.000
10 nm melt power, bulk: 0.767 mW
10 nm melt power, superlattice: 0.530 mW
10 nm melt power ratio: 0.691
Same ratio, no heating in melt: 0.710
Interface resistance to halve power: 11.11 m2 K/GW
Rival nonmelting threshold: 713.8 K
P(400 K)/P(300 K), melting: 0.833
P(400 K)/P(300 K), rival: 0.758
Random chains: 400; with some node cooled: 327
Assumed electrical resistivity: 5.0 mohm cm
Electronic conductivity at 300 K: 0.147 W/(m K)
Layer conductivity at 900 K: 0.793 W/(m K)
Power ratio with k(T): 0.635
Extrapolated threshold, melting, k(T): 929 K
Extrapolated threshold, rival, k(T): 729 K
Current density, bulk: 8.94 MA/cm2
Stack voltage, bulk: 0.268 V
Assumed Seebeck coefficient: 100 uV/K
Peltier/no-Peltier power, bulk: 0.973
Power ratio with Peltier heat: 0.696
Assumed heat capacity: 1.30 MJ/(m3 K)
Thermal time, bulk: 1.65 ns
Thermal time, superlattice: 2.33 ns
Power ratio, 50 ns pulse: 0.690
Power ratio, 0.2 ns pulse: 0.998
Assumed latent heat: 0.70 GJ/m3
Latent/50 ns pulse energy: 0.83 %
Assumed oxide conductivity: 1.4 W/(m K)
200 nm pillar in oxide, bulk: 0.817 mW
200 nm pillar in oxide, superlattice: 0.602 mW
200 nm pillar power ratio: 0.737
Same, superlattice in-plane k x3: 1.028
50 nm pillar power ratio: 0.933
Same, superlattice in-plane k x3: 1.660
Assumed electrode conductivity: 50 W/(m K)
Electrode spreading resistance: 1.57 m2 K/GW
Assumed sound speed: 2.0 km/s
Estimated phonon mean free path: 0.41 nm
```
